# Metal–ligand bond enthalpies from redundant exchange data and one anchor: a numerical check

```python
"""
Result under test: exchange reactions M-Li + H-Lj -> M-Lj + H-Li give only
differences of u_i = D_i - h_i (D: M-L bond enthalpy, h: H-L bond enthalpy).
The least-squares problem has one null vector per connected set of ligands.
For a connected set, one anchor bond a fixes all absolute values:
    D_i = D_a + (u_i - u_a) + (h_i - h_a),
without changing residuals or differences. Energies are in kJ/mol.
design: reaction-by-ligand matrix, +1 leaving ligand, -1 entering ligand.
All input enthalpies are round model parameters, not measurements.
"""
import numpy as np
from scipy import constants as const
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components
from scipy.stats import chi2 as chi2_distribution

ligands = ["Cl", "OR", "NR2", "R", "Cp"]
n_lig = len(ligands)
CL, OR, NR2, R_ALKYL, CP = range(n_lig)
h = np.array([430., 440., 390., 420., 350.])
sigma_h = np.array([1., 3., 4., 4., 5.])
reactions = [(NR2, OR), (NR2, CL), (R_ALKYL, NR2), (R_ALKYL, OR),
             (OR, CL), (R_ALKYL, CL), (NR2, CP)]
dH = np.array([-52., -45., -118., -175., 3., -166., -10.])
sigma = np.array([4., 4., 6., 6., 4., 8., 6.])
anchor = (CL, 430., 8.)
second_anchor = (NR2, 360., 10.)
REL_TOL = 1e-10   # relative singular value below which a direction is null


def make_design(pairs, n):
    matrix = np.zeros((len(pairs), n))
    for k, (leaving, entering) in enumerate(pairs):
        matrix[k, leaving] += 1.
        matrix[k, entering] -= 1.
    return matrix


def svd_analysis(matrix):
    """Singular values, null-space basis (rows) and pseudoinverse."""
    left, s, right = np.linalg.svd(matrix, full_matrices=True)
    rank = int(np.sum(s > REL_TOL * s[0]))
    inverse = right[:rank].T @ np.diag(1 / s[:rank]) @ left[:, :rank].T
    return s, right[rank:], inverse


design = make_design(reactions, n_lig)
weighted = design / sigma[:, None]
singular, null_basis, pseudo_inverse = svd_analysis(weighted)
assert len(null_basis) == 1
null_vector = null_basis[0] * np.sign(null_basis[0, 0])
assert np.allclose(null_vector, 1 / np.sqrt(n_lig), atol=1e-12)

# Hess's law from enthalpies of the individual species
rng = np.random.default_rng(7)
H_L, H_HL, H_ML = rng.normal(0., 200., (3, n_lig))
H_atom, H_fragment = 218., 150.
species_dH = np.array([H_ML[j] + H_HL[i] - H_ML[i] - H_HL[j]
                       for i, j in reactions])
h_species = H_atom + H_L - H_HL
for fragment_shift in (0., 100.):
    D_species = H_fragment + fragment_shift + H_L - H_ML
    assert np.allclose(design @ (D_species - h_species), species_dH, atol=1e-9)

# number and form of null vectors on random reaction networks
component_counts = set()
for trial in range(200):
    n_nodes, n_edges = 7, int(rng.integers(3, 13))
    pairs = [tuple(rng.choice(n_nodes, 2, replace=False))
             for _ in range(n_edges)]
    weights = rng.uniform(0.2, 2., n_edges)
    _, basis, _ = svd_analysis(make_design(pairs, n_nodes) * weights[:, None])
    rows, cols = np.array(pairs).T
    graph = coo_matrix((np.ones(n_edges), (rows, cols)),
                       shape=(n_nodes, n_nodes))
    count, labels = connected_components(graph, directed=False)
    component_counts.add(count)
    assert len(basis) == count
    for c in range(count):
        assert np.ptp(basis[:, labels == c], axis=1).max() < 1e-9
assert len(component_counts) > 2

# staged solution: relative fit first, then the anchor
u_hat = pseudo_inverse @ (dH / sigma)
residual = dH - design @ u_hat
chi2 = np.sum((residual / sigma) ** 2)
dof = len(dH) - (n_lig - len(null_basis))
a, D_anchor, sigma_anchor = anchor
project = np.eye(n_lig)
project[:, a] -= 1.
D = D_anchor + project @ (u_hat + h)
cov_relative = project @ (pseudo_inverse @ pseudo_inverse.T
                          + np.diag(sigma_h ** 2)) @ project.T
cov_D = cov_relative + sigma_anchor ** 2
sigma_D = np.sqrt(np.diag(cov_D))
assert abs(u_hat.sum()) < 1e-9


def joint_fit(anchors, enthalpies=dH):
    """Fit all D and all h together; needs no pseudoinverse or staging."""
    blocks = [np.hstack([design, -design]) / sigma[:, None],
              np.hstack([np.zeros((n_lig, n_lig)), np.diag(1 / sigma_h)])]
    values = [enthalpies / sigma, h / sigma_h]
    for index, value, error in anchors:
        row = np.zeros((1, 2 * n_lig))
        row[0, index] = 1 / error
        blocks.append(row)
        values.append(np.array([value / error]))
    X, y = np.vstack(blocks), np.concatenate(values)
    solution = np.linalg.lstsq(X, y, rcond=None)[0]
    covariance = np.linalg.inv(X.T @ X)
    return (solution[:n_lig], covariance[:n_lig, :n_lig],
            np.sum((X @ solution - y) ** 2))


D_joint, cov_joint, chi2_joint = joint_fit([anchor])
assert np.allclose(D_joint, D, atol=1e-7)
assert np.allclose(cov_joint, cov_D, atol=1e-6)
assert abs(chi2_joint - chi2) < 1e-8
for other_error in (0.5, 100.):
    D_other, _, chi2_other = joint_fit([(a, D_anchor, other_error)])
    assert np.allclose(D_other, D, atol=1e-6) and abs(chi2_other - chi2) < 1e-7
D_moved, _, chi2_moved = joint_fit([(a, D_anchor + 25., sigma_anchor)])
assert np.allclose(D_moved - D, 25., atol=1e-7)
assert abs(chi2_moved - chi2) < 1e-8

# the same chi-squared from closed loops, without fitting any bond
loops = np.array([[1, -1, 0, 0, 1, 0, 0],
                  [1, 0, 1, -1, 0, 0, 0],
                  [0, 0, 0, 1, 1, -1, 0]], dtype=float)
assert np.allclose(loops @ design, 0) and len(loops) == dof
misclosure = loops @ dH
loop_cov = loops @ np.diag(sigma ** 2) @ loops.T
sigma_loop = np.sqrt(np.diag(loop_cov))
chi2_loops = misclosure @ np.linalg.solve(loop_cov, misclosure)
assert abs(chi2_loops - chi2) < 1e-9

# redundancy of each reaction, tested by spoiling perfect data
redundancy = 1 - np.diag(weighted @ pseudo_inverse)
assert abs(redundancy.sum() - dof) < 1e-9 and abs(redundancy[-1]) < 1e-9
for k in range(len(dH)):
    spoiled = design @ np.array([5., -20., 40., 90., 10.])
    spoiled[k] += 30.
    fit = np.linalg.lstsq(weighted, spoiled / sigma, rcond=REL_TOL)[0]
    found = np.sum((weighted @ fit - spoiled / sigma) ** 2)
    assert abs(found - (30. / sigma[k]) ** 2 * redundancy[k]) < 1e-7

# hydrogen bonding of the free alcohol: an error that closes every loop
# if it is the same in all reactions of the alcohol, as assumed here
alcohol_shift = np.zeros(n_lig)
alcohol_shift[OR] = -20.
D_solv, _, chi2_solv = joint_fit([anchor], dH + design @ alcohol_shift)
assert np.allclose(D_solv - D, alcohol_shift - alcohol_shift[a], atol=1e-7)
assert abs(chi2_solv - chi2) < 1e-8

# a disconnected network keeps a null vector after one anchor
_, split_null, _ = svd_analysis(weighted[:-1])
anchor_row = np.eye(n_lig)[a:a + 1] / sigma_anchor
_, split_after, _ = svd_analysis(np.vstack([weighted[:-1], anchor_row]))
_, connected_after, _ = svd_analysis(np.vstack([weighted, anchor_row]))
assert len(split_null) == 2 and len(split_after) == 1
assert len(connected_after) == 0

# second anchor: predicted increase of chi-squared against a full refit
b, D_second, sigma_second = second_anchor
predicted_rise = (D_second - D[b]) ** 2 / (sigma_second ** 2 + cov_D[b, b])
D_two, cov_two, chi2_two = joint_fit([anchor, second_anchor])
assert abs(chi2_two - chi2 - predicted_rise) < 1e-7

# effect on D of a 10 kJ/mol error confined to one reaction
response = 10. * (project @ pseudo_inverse) / sigma[None, :]
largest_shift = np.abs(response).max(axis=0)
for k in range(len(dH)):
    changed = dH.copy()
    changed[k] += 10.
    assert np.allclose(joint_fit([anchor], changed)[0] - D,
                       response[:, k], atol=1e-7)

# heating: two nonlinear fragments from one nonlinear molecule,
# harmonic vibrations only, no electronic contribution
gas_R = const.R / 1000.
T_ref, T_use = 298.15, 523.


def heating_shift(wavenumbers):
    """Change of D on heating when these six vibrations are lost."""
    theta = const.h * const.c * 100 * np.asarray(wavenumbers) / const.k

    def vibrational(T):
        return gas_R * np.sum(theta / np.expm1(theta / T))
    external = 4 * gas_R * (T_use - T_ref)
    return external - (vibrational(T_use) - vibrational(T_ref))


upper = 4 * gas_R * (T_use - T_ref)
lower = -2 * gas_R * (T_use - T_ref)
lost_modes = [100., 100., 150., 300., 400., 500.]
thermal = heating_shift(lost_modes)
assert lower < thermal < upper
assert abs(heating_shift([1.] * 6) - lower) < 1e-3
assert abs(heating_shift([2e4] * 6) - upper) < 1e-3

# rough homolysis rate of the weakest bond, from D without the heating shift;
# D must be the enthalpy of this single step, not a mean over several bonds
weakest = int(np.argmin(D))
prefactor = 1e15
half_life = np.log(2) / (prefactor * np.exp(-D[weakest] / (gas_R * T_use)))
rate_factor = np.exp(sigma_D[weakest] / (gas_R * T_use))
to_eV = 1000. / (const.N_A * const.e)

print("Inputs and final bond enthalpies, kJ/mol (s = standard deviation)")
print("ligand  h(H-L)  s_h  u_min-norm  u+h unanchored  D(M-L)  s_D")
for i, name in enumerate(ligands):
    print(f"{name:4s} {h[i]:7.1f} {sigma_h[i]:5.1f} {u_hat[i]:9.2f} "
          f"{u_hat[i] + h[i]:9.2f} {D[i]:9.2f} {sigma_D[i]:6.2f}")
print("D(M-L) in eV:", " ".join(f"{n}={v:.3f}" for n, v in zip(ligands, D * to_eV)))
print(f"anchor D(M-Cl) = {D_anchor:.1f} +- {sigma_anchor:.1f} kJ/mol")
print("Reactions, kJ/mol: dH, s, residual, redundancy, max D shift per 10")
for k, (i, j) in enumerate(reactions):
    print(f"{ligands[i]:>3s}->{ligands[j]:3s} {dH[k]:7.1f} {sigma[k]:4.1f} "
          f"{residual[k]:7.2f} {abs(redundancy[k]):6.3f} {largest_shift[k]:6.2f}")
print("singular values (mol/kJ):", " ".join(f"{v:.4f}" for v in singular[:-1]),
      f"; last/first below {REL_TOL:.0e}")
print("null vector:", " ".join(f"{v:.4f}" for v in null_vector))
print(f"reactions {len(dH)}, ligands {n_lig}, rank {n_lig - len(null_basis)}, "
      f"degrees of freedom {dof}")
for name, value, error in zip(["NR2->OR->Cl->NR2", "R->NR2->OR->R",
                               "R->OR->Cl->R"], misclosure, sigma_loop):
    print(f"loop {name}: misclosure {value:.1f} +- {error:.2f} kJ/mol")
print(f"chi-squared: fit {chi2:.4f}, loops {chi2_loops:.4f}, "
      f"tail probability {chi2_distribution.sf(chi2, dof):.3f}")
difference_sigma = np.sqrt(cov_D[OR, OR] + cov_D[NR2, NR2] - 2 * cov_D[OR, NR2])
print(f"D(OR)-D(NR2) = {D[OR] - D[NR2]:.2f} +- {difference_sigma:.2f} kJ/mol")
print(f"null vectors without NR2->Cp: {len(split_null)}; "
      f"after Cl anchor: {len(split_after)}")
print(f"second anchor D(M-NR2) = {D_second:.1f} +- {sigma_second:.1f} kJ/mol")
print(f"rise of chi-squared: formula {predicted_rise:.4f}, "
      f"refit {chi2_two - chi2:.4f}")
print("D with two anchors, kJ/mol:", " ".join(f"{v:.2f}" for v in D_two))
print("s_D with two anchors, kJ/mol:",
      " ".join(f"{v:.2f}" for v in np.sqrt(np.diag(cov_two))))
print(f"alcohol H-bond {alcohol_shift[OR]:.1f} kJ/mol: D(OR) shift "
      f"{D_solv[OR] - D[OR]:.2f} kJ/mol, chi-squared change "
      f"{abs(chi2_solv - chi2):.4f}")
print(f"heating {T_ref:.2f} K to {T_use:.1f} K: D shift {thermal:.2f} kJ/mol")
print(f"heating limits: {lower:.2f} to {upper:.2f} kJ/mol")
print("lost modes for heating (1/cm):", " ".join(f"{v:.0f}" for v in lost_modes))
print(f"weakest bond M-{ligands[weakest]}; prefactor {prefactor:.0e} 1/s")
print(f"homolysis half-life at {T_use:.1f} K: {half_life:.2e} s")
print(f"rate factor for one s_D: {rate_factor:.2f}")
print("all assertions hold")
```

Output:

```
Inputs and final bond enthalpies, kJ/mol (s = standard deviation)
ligand  h(H-L)  s_h  u_min-norm  u+h unanchored  D(M-L)  s_D
Cl     430.0   1.0     49.08    479.08    430.00   8.00
OR     440.0   3.0     53.96    493.96    444.88   9.14
NR2    390.0   4.0      2.47    392.47    343.39   9.52
R      420.0   4.0   -117.98    302.02    252.93   9.97
Cp     350.0   5.0     12.47    362.47    313.39  11.65
D(M-L) in eV: Cl=4.457 OR=4.611 NR2=3.559 R=2.621 Cp=3.248
anchor D(M-Cl) = 430.0 +- 8.0 kJ/mol
Reactions, kJ/mol: dH, s, residual, redundancy, max D shift per 10
NR2->OR    -52.0  4.0   -0.52  0.419   2.90
NR2->Cl    -45.0  4.0    1.61  0.399   6.01
  R->NR2  -118.0  6.0    2.46  0.535   3.56
  R->OR   -175.0  6.0   -3.06  0.535   3.56
 OR->Cl      3.0  4.0   -1.88  0.399   6.01
  R->Cl   -166.0  8.0    1.07  0.711   2.89
NR2->Cp    -10.0  6.0   -0.00  0.000  10.00
singular values (mol/kJ): 0.4863 0.4581 0.3096 0.1752 ; last/first below 1e-10
null vector: 0.4472 0.4472 0.4472 0.4472 0.4472
reactions 7, ligands 5, rank 4, degrees of freedom 3
loop NR2->OR->Cl->NR2: misclosure -4.0 +- 6.93 kJ/mol
loop R->NR2->OR->R: misclosure 5.0 +- 9.38 kJ/mol
loop R->OR->Cl->R: misclosure -6.0 +- 10.77 kJ/mol
chi-squared: fit 0.8435, loops 0.8435, tail probability 0.839
D(OR)-D(NR2) = 101.48 +- 5.86 kJ/mol
null vectors without NR2->Cp: 2; after Cl anchor: 1
second anchor D(M-NR2) = 360.0 +- 10.0 kJ/mol
rise of chi-squared: formula 1.4472, refit 1.4472
D with two anchors, kJ/mol: 435.58 450.97 351.29 259.09 319.89
s_D with two anchors, kJ/mol: 6.52 7.61 6.89 8.56 10.32
alcohol H-bond -20.0 kJ/mol: D(OR) shift -20.00 kJ/mol, chi-squared change 0.0000
heating 298.15 K to 523.0 K: D shift -2.75 kJ/mol
heating limits: -3.74 to 7.48 kJ/mol
lost modes for heating (1/cm): 100 100 150 300 400 500
weakest bond M-R; prefactor 1e+15 1/s
homolysis half-life at 523.0 K: 1.26e+10 s
rate factor for one s_D: 9.91
all assertions hold
```
